# One Atomic Layer and the Lowest Subband of a Silicon Film: verification in Python

```python
"""
Result under test: a hard-wall film of width d and normal mass m has
E1 = pi^2 hbar^2 / (2 m d^2); removing a layer of thickness delta raises it by
E1 * ((1 - delta/d)^-2 - 1), roughly 4 meV for d = 3 nm, delta = 0.136 nm,
m = 0.916 electron masses.
Also sized: oxide leakage, gate field, image self-energy and valley splitting.
Internal units: eV, nm, electron masses; field in V/nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import airy

KINETIC = const.hbar**2 / (2 * const.m_e * const.e) * 1e18  # eV nm^2
MASS, SIDE_MASS = 0.916, 0.19
WIDTH, LAYER = 3.0, 0.136
THIN = WIDTH - LAYER
BARRIER, OXIDE_MASS = 3.1, 0.5
FIELD = 0.05                      # V/nm
EPS_FILM, EPS_OXIDE = 11.7, 3.9
TEMPERATURE = 300.0
VALLEY_PHASE = 0.425 * np.pi      # 0.85 * (2 pi / a) * (a / 4)


def hard_wall(width, mass=MASS):
    return KINETIC * np.pi**2 / (mass * width**2)


def grid_level(width, mass=MASS, field=0.0, barrier=0.0):
    """Lowest level by finite differences on a grid of fixed spacing."""
    spacing = 0.004
    inner = round(width / spacing)
    pad = 375 if barrier > 0 else 0
    index = np.arange(inner + 2 * pad)
    inside = (index >= pad) & (index < pad + inner)
    hop = KINETIC / (np.where(inside, mass, OXIDE_MASS) * spacing**2)
    potential = np.where(inside, 0.0, barrier)
    position = (index[1:] - pad) * spacing
    diagonal = (hop[:-1] + hop[1:] + field * position
                + (potential[:-1] + potential[1:]) / 2)
    return eigh_tridiagonal(diagonal, -hop[1:-1], eigvals_only=True,
                            select="i", select_range=(0, 0))[0]


def leaky_level(width):
    """Lowest even state from matching psi and psi'/mass at the oxide."""
    def mismatch(energy):
        k = np.sqrt(MASS * energy / KINETIC)
        kappa = np.sqrt(OXIDE_MASS * (BARRIER - energy) / KINETIC)
        return (k / MASS * np.sin(k * width / 2)
                - kappa / OXIDE_MASS * np.cos(k * width / 2))
    return brentq(mismatch, 1e-6, hard_wall(width), xtol=1e-13)


def tilted_level(width):
    """Lowest level in a uniform field, from Airy functions at both walls."""
    length = (KINETIC / (MASS * FIELD))**(1 / 3)

    def wall_condition(energy):
        ai0, _, bi0, _ = airy(-energy / (FIELD * length))
        ai1, _, bi1, _ = airy((width - energy / FIELD) / length)
        return ai0 * bi1 - ai1 * bi0
    upper = hard_wall(width) + FIELD * width / 2
    return brentq(wall_condition, 1e-3, upper, xtol=1e-13)


COULOMB_HALF = const.e / (8 * np.pi * const.epsilon_0 * EPS_FILM) * 1e9


def image_energy(width):
    """Closed form for a point charge at mid-film, oxide very thick."""
    gamma = (EPS_FILM - EPS_OXIDE) / (EPS_FILM + EPS_OXIDE)
    return -2 * COULOMB_HALF * np.log(1 - gamma) / width


def matched_image_energy(width):
    """Same energy from boundary matching at each in-plane wavevector."""
    def induced(k):
        h = k * width / 2
        matrix = np.array([[np.cosh(h), -1.0],
                           [EPS_FILM * np.sinh(h), EPS_OXIDE]])
        source = np.array([-np.exp(-h), EPS_FILM * np.exp(-h)])
        return np.linalg.solve(matrix, source)[0]
    return COULOMB_HALF * quad(induced, 0, 40 / width, epsabs=1e-11)[0]


def chain_doublet(spacings):
    """Two lowest levels of an open layer chain with two band minima."""
    sites = spacings - 2
    c0 = np.cos(VALLEY_PHASE)
    u = KINETIC / (4 * MASS * LAYER**2 * np.sin(VALLEY_PHASE)**2)
    matrix = (2 * u + 4 * u * c0**2) * np.eye(sites)
    for distance, hop in ((1, -4 * u * c0), (2, u)):
        matrix += hop * (np.eye(sites, k=distance)
                         + np.eye(sites, k=-distance))
    return np.linalg.eigvalsh(matrix)[:2]


def splitting_formula(spacings):
    mean_phase = np.arccos(np.cos(VALLEY_PHASE) / np.cos(np.pi / spacings))
    return (4 * hard_wall(spacings * LAYER)
            * abs(np.sin(mean_phase * spacings))
            / (spacings * np.sin(mean_phase)))


# Hard-wall level, step and series, against the grid with points removed
before, after = hard_wall(WIDTH), hard_wall(THIN)
step = after - before
ratio = LAYER / WIDTH
linear = 2 * before * ratio
second = 3 * before * ratio**2
grid_step = grid_level(THIN) - grid_level(WIDTH)
assert abs(grid_level(WIDTH) / before - 1) < 1e-5
assert abs(before * ((1 - ratio)**-2 - 1) - grid_step) < 1e-6
assert abs(linear + second - grid_step) < 5 * before * ratio**3
assert 3.5e-3 < grid_step < 4.5e-3
side = hard_wall(WIDTH, SIDE_MASS)
assert abs(grid_level(WIDTH, SIDE_MASS) / side - 1) < 1e-5
assert side > before
step_5nm = hard_wall(5.0 - LAYER) - hard_wall(5.0)
grid_5nm = grid_level(5.0 - LAYER) - grid_level(5.0)
assert abs(step_5nm - grid_5nm) < 1e-6
# Cubic law: next-order terms differ by a few per cent between the widths
assert abs(grid_step / grid_5nm / (5.0 / WIDTH)**3 - 1) < 0.05

# Oxide leakage
leaky = leaky_level(WIDTH)
leaky_step = leaky_level(THIN) - leaky
leaky_grid = grid_level(WIDTH, barrier=BARRIER)
assert abs(leaky_grid / leaky - 1) < 1e-3
assert abs(grid_level(THIN, barrier=BARRIER) - leaky_grid
           - leaky_step) < 1e-5
assert leaky < before and leaky_step < step

# Gate field, energy measured from the band edge at the gate-side wall
tilted = tilted_level(WIDTH)
tilted_step = tilted_level(THIN) - tilted
tilted_grid = grid_level(WIDTH, field=FIELD)
assert abs(tilted_grid - tilted) < 1e-5
assert abs(grid_level(THIN, field=FIELD) - tilted_grid - tilted_step) < 1e-5
assert 0 < tilted_step < step

# Image self-energy
image = image_energy(WIDTH)
image_step = image_energy(THIN) - image
for width in (WIDTH, THIN):
    assert abs(matched_image_energy(width) / image_energy(width) - 1) < 1e-6
assert image_step > 0

# Valley splitting in the layer chain
chain_widths = (23, 22, 21, 20)
doublets = np.array([chain_doublet(n) for n in chain_widths])
means = doublets.mean(axis=1)
splits = doublets[:, 1] - doublets[:, 0]
envelopes = np.array([hard_wall(n * LAYER) for n in chain_widths])
formulas = np.array([splitting_formula(n) for n in chain_widths])
# Tolerances cover the higher powers of 1/L absent from leading-order results
assert np.all(abs(means / envelopes - 1) < 0.03)
assert np.all(abs(np.diff(means) / np.diff(envelopes) - 1) < 0.15)
assert np.all(abs(splits / formulas - 1) < 0.05)
lower_steps = np.diff(doublets[:, 0])
assert np.ptp(lower_steps) > 2 * np.ptp(np.diff(means))

thermal = const.k * TEMPERATURE / const.e
assert step < thermal


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}")


show("film width", WIDTH, "nm", 3)
show("removed layer", LAYER, "nm", 3)
show("width after removal", THIN, "nm", 3)
show("normal mass", MASS, "m0", 3)
show("hbar^2/(2 m0)", KINETIC, "eV nm^2", 6)
show("E1 before removal", before * 1e3, "meV")
show("E1 after removal", after * 1e3, "meV")
show("exact hard-wall step", step * 1e3, "meV")
show("step from grid diagonalization", grid_step * 1e3, "meV")
show("removed fraction delta/d", ratio, "(no unit)", 5)
show("linear estimate of step", linear * 1e3, "meV")
show("second-order term", second * 1e3, "meV")
show("step for a 5 nm film", step_5nm * 1e3, "meV")
show("side-valley normal mass (rough)", SIDE_MASS, "m0")
show("lowest hard-wall side-valley subband", side * 1e3, "meV", 1)
show("oxide barrier (rough)", BARRIER, "eV", 1)
show("oxide mass (rough)", OXIDE_MASS, "m0", 1)
show("E1 with oxide leakage", leaky * 1e3, "meV")
show("step with oxide leakage", leaky_step * 1e3, "meV")
show("gate field (rough)", FIELD * 10, "MV/cm", 1)
show("potential drop across film", FIELD * WIDTH * 1e3, "meV", 0)
show("E1 in field, from gate-side edge", tilted * 1e3, "meV")
show("step in field, from gate-side edge", tilted_step * 1e3, "meV")
show("film relative permittivity (rough)", EPS_FILM, "(no unit)", 1)
show("oxide relative permittivity (rough)", EPS_OXIDE, "(no unit)", 1)
show("mid-film image self-energy, thick oxide", image * 1e3, "meV")
show("mid-film image step, thick oxide", image_step * 1e3, "meV")
show("valley phase per layer / pi (rough)", VALLEY_PHASE / np.pi, "(no unit)", 3)
for n, pair, mean, split, envelope, formula in zip(
        chain_widths, doublets, means, splits, envelopes, formulas):
    print(f"chain L={n}, width {n * LAYER:.3f} nm: lower {pair[0]*1e3:.2f}, "
          f"upper {pair[1]*1e3:.2f}, mean {mean*1e3:.2f} meV")
    print(f"  envelope {envelope*1e3:.2f}, splitting {split*1e3:.2f}, "
          f"splitting formula {formula*1e3:.2f} meV")
for n, low, mean in zip(chain_widths[:-1], lower_steps, np.diff(means)):
    print(f"chain L={n} to {n - 1}: lower-member step {low*1e3:.2f} meV, "
          f"mean step {mean*1e3:.2f} meV")
show("temperature", TEMPERATURE, "K", 0)
show("thermal energy kT", thermal * 1e3, "meV")
show("hard-wall step / kT", step / thermal, "(no unit)", 3)
print("all tests passed")
```

Running it gives:

```
film width: 3.000 nm
removed layer: 0.136 nm
width after removal: 2.864 nm
normal mass: 0.916 m0
hbar^2/(2 m0): 0.038100 eV nm^2
E1 before removal: 45.61 meV
E1 after removal: 50.05 meV
exact hard-wall step: 4.43 meV
step from grid diagonalization: 4.43 meV
removed fraction delta/d: 0.04533 (no unit)
linear estimate of step: 4.14 meV
second-order term: 0.28 meV
step for a 5 nm film: 0.93 meV
side-valley normal mass (rough): 0.19 m0
lowest hard-wall side-valley subband: 219.9 meV
oxide barrier (rough): 3.1 eV
oxide mass (rough): 0.5 m0
E1 with oxide leakage: 40.80 meV
step with oxide leakage: 3.74 meV
gate field (rough): 0.5 MV/cm
potential drop across film: 150 meV
E1 in field, from gate-side edge: 115.38 meV
step in field, from gate-side edge: 1.90 meV
film relative permittivity (rough): 11.7 (no unit)
oxide relative permittivity (rough): 3.9 (no unit)
mid-film image self-energy, thick oxide: 28.44 meV
mid-film image step, thick oxide: 1.35 meV
valley phase per layer / pi (rough): 0.425 (no unit)
chain L=23, width 3.128 nm: lower 39.23, upper 44.32, mean 41.78 meV
  envelope 41.96, splitting 5.09, splitting formula 5.17 meV
chain L=22, width 2.992 nm: lower 42.04, upper 49.36, mean 45.70 meV
  envelope 45.86, splitting 7.32, splitting formula 7.42 meV
chain L=21, width 2.856 nm: lower 48.53, upper 51.32, mean 49.92 meV
  envelope 50.33, splitting 2.79, splitting formula 2.85 meV
chain L=20, width 2.720 nm: lower 49.76, upper 61.00, mean 55.38 meV
  envelope 55.49, splitting 11.24, splitting formula 11.40 meV
chain L=23 to 22: lower-member step 2.81 meV, mean step 3.93 meV
chain L=22 to 21: lower-member step 6.49 meV, mean step 4.22 meV
chain L=21 to 20: lower-member step 1.23 meV, mean step 5.45 meV
temperature: 300 K
thermal energy kT: 25.85 meV
hard-wall step / kT: 0.172 (no unit)
all tests passed
```
